# The Scherrer Relation for Identical Planes: Two Derivations of 0.886: a program that tests the result

```python
"""
Result under test: a slab of N identical planes, spacing d, thickness t = N d,
has a Bragg peak whose full width at half maximum on the 2theta scale is
    beta = K lambda / (t cos theta_B),  K = 2 u0/pi,  sin(u0)/u0 = 1/sqrt(2).
Symbols: q = 4 pi sin(theta)/lambda is the wave-vector transfer, theta_B the
Bragg angle. Lengths are in nm; angles are in radians unless printed in degrees.
Widths are measured on the explicit sum of plane waves, not on the formula.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq, minimize_scalar


def measured_fwhm(intensity, guess, width):
    """Return the full width at half maximum and the peak position."""
    peak = minimize_scalar(lambda x: -intensity(x), method="bounded",
                           bounds=(guess - 0.4 * width, guess + 0.4 * width),
                           options={"xatol": 1e-10}).x
    half = intensity(peak) / 2
    left = brentq(lambda x: intensity(x) - half, peak - width, peak, xtol=1e-14)
    right = brentq(lambda x: intensity(x) - half, peak, peak + width, xtol=1e-14)
    return right - left, peak


def wave_sum(q, planes, spacing):
    return np.exp(1j * q * spacing * np.arange(planes)).sum()


def q_of(two_theta, wavelength):
    return 4 * np.pi * np.sin(two_theta / 2) / wavelength


# Constant from the half-maximum condition
u0 = brentq(lambda u: np.sin(u) / u - 1 / np.sqrt(2), 0.1, np.pi)
K = 2 * u0 / np.pi
finite_coeff = u0**2 / (6 * (1 - u0 / np.tan(u0)))

# Closed form of the interference function against the explicit sum
for phase in (0.13, 0.71, 2.2, 5.9):
    ratio = (np.sin(17 * phase / 2) / np.sin(phase / 2))**2
    assert abs(abs(wave_sum(phase, 17, 1.0))**2 - ratio) < 1e-9


def K_direct(planes, order=1):
    width = 2 * np.pi * K / planes
    found, _ = measured_fwhm(lambda q: abs(wave_sum(q, planes, 1.0))**2,
                             2 * np.pi * order, width)
    return found * planes / (2 * np.pi)


K_table = {n: K_direct(n) for n in (5, 10, 20, 100)}
assert abs(K_direct(1000) - K) < 2e-6
assert abs((K_table[20] / K - 1) * 20**2 / finite_coeff - 1) < 0.01
for order in (2, 3):
    assert abs(K_direct(50, order) - K_direct(50, 1)) < 1e-8
K_wrong_thickness = K_table[10] * 9 / 10
assert abs(K_table[10] / K - 1) < 0.005
assert abs(K_wrong_thickness / K - 1) > 0.09

# Highest side maximum, and integral breadth over one full period
side = minimize_scalar(lambda u: -abs(wave_sum(2 * u / 100, 100, 1.0))**2,
                       bounds=(np.pi, 2 * np.pi), method="bounded")
side_height = -side.fun / 100**2
u_side = brentq(lambda u: np.tan(u) - u, 4.4, 4.6)
assert abs(side_height * (1 + u_side**2) - 1) < 1e-3
period = 2 * np.pi * np.arange(4096) / 4096
mean_intensity = np.mean([abs(wave_sum(q, 100, 1.0))**2 for q in period])
K_integral = mean_intensity * 2 * np.pi / 100**2 * 100 / (2 * np.pi)
assert abs(K_integral - 1) < 1e-10


def angular_width(planes, spacing, wavelength):
    theta = np.arcsin(wavelength / (2 * spacing))
    formula = K * wavelength / (planes * spacing * np.cos(theta))
    direct, _ = measured_fwhm(
        lambda x: abs(wave_sum(q_of(x, wavelength), planes, spacing))**2,
        2 * theta, formula)
    return direct, formula


# Scherrer relation for different angles and thicknesses
for planes, degrees in ((100, 18), (200, 40), (60, 60)):
    direct, formula = angular_width(planes, 0.25,
                                    0.5 * np.sin(np.radians(degrees)))
    assert abs(direct / formula - 1) < 1e-3


def curvature_correction(planes, spacing, wavelength):
    sine = wavelength / (2 * spacing)
    h = K * wavelength / (4 * planes * spacing)
    return h**2 * (1 + 2 * sine**2) / (6 * (1 - sine**2)**2)


steep_wavelength = 0.5 * np.sin(np.radians(70))
direct, formula = angular_width(30, 0.25, steep_wavelength)
steep_excess = direct / formula - 1
steep_prediction = (finite_coeff / 30**2
                    + curvature_correction(30, 0.25, steep_wavelength))
assert abs(steep_excess / steep_prediction - 1) < 0.05

# Worked example: AlN buffer on sapphire, rough typical values
N, d, lam = 100, 0.249, 0.15406
t = N * d
theta_B = np.arcsin(lam / (2 * d))
beta_direct, beta = angular_width(N, d, lam)
assert abs(beta_direct / beta - 1) < 1e-4
t_recovered = K * lam / (beta_direct * np.cos(theta_B))
t_with_one = lam / (beta_direct * np.cos(theta_B))


def slab(x, planes=N, wavelength=lam):
    return abs(wave_sum(q_of(x, wavelength), planes, d))**2


def change_percent(intensity):
    width, _ = measured_fwhm(intensity, 2 * theta_B, beta)
    return 100 * (width / beta_direct - 1)


# Gaussian broadening by the instrument and by strain between columns
nodes, weights = np.polynomial.hermite.hermgauss(31)


def blurred(profile, sigma):
    return lambda x: sum(w * profile(x - np.sqrt(2) * sigma * z)
                         for z, w in zip(nodes, weights))


instrument_deg = 0.03
sigma_instrument = np.radians(instrument_deg) / (2 * np.sqrt(2 * np.log(2)))
strain_rms = 1e-3
sigma_strain = 2 * np.tan(theta_B) * strain_rms
change_instrument = change_percent(blurred(slab, sigma_instrument))
change_strain = change_percent(blurred(slab, sigma_strain))

# Columns of different thickness, adding in intensity
thickness_rms = 1.5
plane_numbers = np.arange(N - 24, N + 25)
share = np.exp(-0.5 * ((plane_numbers - N) * d / thickness_rms)**2)
share /= share.sum()


def uneven(x):
    phasors = np.exp(1j * q_of(x, lam) * d * np.arange(plane_numbers[-1]))
    amplitudes = np.cumsum(phasors)[plane_numbers - 1]
    return float(share @ np.abs(amplitudes)**2)


change_thickness = change_percent(uneven)
sigma_both = np.hypot(sigma_instrument, sigma_strain)
change_combined = change_percent(blurred(uneven, sigma_both))
t_apparent = t_recovered / (1 + change_combined / 100)

# Second line of the copper doublet, at half the strength; both lines are
# taken as perfectly sharp, so their natural widths are left out
lam2 = 0.15444
change_doublet = change_percent(lambda x: slab(x) + 0.5 * slab(x, N, lam2))

# Substrate planes taken as strong as the film planes, which overstates the
# effect of real sapphire; the unknown interface gap is sampled on a coarse grid
d_substrate = 0.2165


def with_substrate(gap):
    def intensity(x):
        q = q_of(x, lam)
        below = np.exp(-1j * q * gap) / (1 - np.exp(-1j * q * d_substrate))
        return abs(wave_sum(q, N, d) + below)**2
    return intensity


substrate_changes = [change_percent(with_substrate(gap))
                     for gap in np.linspace(0, d, 24, endpoint=False)]

# Smooth factors across the peak: Al and N as point charges 13 and 7
bond_height = 0.382 * 2 * d


def with_smooth_factors(x):
    bilayer = abs(13 + 7 * np.exp(1j * q_of(x, lam) * bond_height))**2
    return slab(x) * bilayer * (1 + np.cos(x)**2) / np.sin(x)


change_smooth = change_percent(with_smooth_factors)

# Multiple scattering: all 20 electrons per bilayer cell scatter in phase;
# g is held at its Bragg-angle value, which slightly overstates the widening
electron_radius = physical_constants["classical electron radius"][0] * 1e9
a_lattice = 0.311
sheet_density = 20 / (a_lattice**2 * np.sqrt(3) / 2)
g = lam * electron_radius * sheet_density / np.sin(theta_B)


def multiple_scattering(x):
    reflect, transmit = -1j * g / (1 + 1j * g), 1 / (1 + 1j * g)
    step = np.exp(1j * q_of(x, lam) * d)
    total = 0j
    for _ in range(N):
        total = reflect + transmit**2 * total * step / (1 - reflect * total * step)
    return abs(total)**2


width_multiple, peak_multiple = measured_fwhm(multiple_scattering,
                                              2 * theta_B, beta)
change_multiple = 100 * (width_multiple / beta_direct - 1)
reflectivity = multiple_scattering(peak_multiple)
shift = peak_multiple - 2 * theta_B
assert abs(reflectivity / (N * g)**2 - 1) < 0.01
assert abs(change_multiple) / 100 < (N * g)**2
assert abs(shift / (2 * np.tan(theta_B) * g / np.pi) - 1) < 0.02

# Absorption along the path in and out, rough attenuation length 0.09 mm
attenuation_length = 9e4
absorbed = 100 * (1 - np.exp(-2 * t / (np.sin(theta_B) * attenuation_length)))

print(f"half-maximum root u0 = {u0:.5f} rad")
print(f"Scherrer constant K = {K:.5f}")
for n, value in K_table.items():
    print(f"K measured on sum, N = {n}: {value:.5f}")
print(f"finite-N coefficient (times 1/N^2) = {finite_coeff:.4f}")
print(f"K for N = 10 if t = (N-1)d: {K_wrong_thickness:.4f}")
print(f"highest side maximum / main peak = {side_height:.4f}")
print(f"K for integral breadth = {K_integral:.5f}")
print(f"N=30, 70 deg: measured excess = {100*steep_excess:.3f} %")
print(f"N=30, 70 deg: predicted excess = {100*steep_prediction:.3f} %")
print("-- AlN example, rough typical inputs --")
print(f"planes N = {N}")
print(f"spacing d = {d:.3f} nm")
print(f"thickness t = {t:.1f} nm")
print(f"wavelength = {lam:.5f} nm")
print(f"Bragg angle theta_B = {np.degrees(theta_B):.3f} deg")
print(f"cos theta_B = {np.cos(theta_B):.5f}")
print(f"Scherrer width in 2theta = {beta:.6f} rad")
print(f"Scherrer width in 2theta = {np.degrees(beta):.4f} deg")
print(f"width measured on sum = {np.degrees(beta_direct):.4f} deg")
print(f"thickness recovered = {t_recovered:.2f} nm")
print(f"thickness if K = 1 is used = {t_with_one:.2f} nm")
print("-- neglected effects: change of width --")
print(f"instrument FWHM input = {instrument_deg:.3f} deg")
print(f"instrument: {change_instrument:+.2f} %")
print(f"strain rms input = {100*strain_rms:.2f} %")
print(f"strain spread: {change_strain:+.2f} %")
print(f"thickness rms input = {thickness_rms:.1f} nm")
print(f"thickness spread: {change_thickness:+.2f} %")
print(f"these three together: {change_combined:+.2f} %")
print(f"apparent thickness, three together = {t_apparent:.2f} nm")
print(f"K-alpha-2 wavelength input = {lam2:.5f} nm")
print(f"K-alpha-2 left in beam: {change_doublet:+.2f} %")
print(f"substrate spacing input = {d_substrate:.4f} nm")
print(f"substrate, lowest: {min(substrate_changes):+.2f} %")
print(f"substrate, highest: {max(substrate_changes):+.2f} %")
print(f"smooth factors: {change_smooth:+.4f} %")
print(f"in-plane lattice constant input = {a_lattice:.3f} nm")
print(f"amplitude reflected per plane g = {g:.3e}")
print(f"peak reflectivity = {100*reflectivity:.4f} %")
print(f"multiple scattering: {change_multiple:+.4f} %")
print(f"refraction shift in 2theta = {np.degrees(shift):.5f} deg")
print(f"attenuation length input = {attenuation_length/1e6:.2f} mm")
print(f"absorbed over longest path = {absorbed:.3f} %")
print("checks complete")
```

Output:

```
half-maximum root u0 = 1.39156 rad
Scherrer constant K = 0.88589
K measured on sum, N = 5: 0.90159
K measured on sum, N = 10: 0.88974
K measured on sum, N = 20: 0.88685
K measured on sum, N = 100: 0.88593
finite-N coefficient (times 1/N^2) = 0.4315
K for N = 10 if t = (N-1)d: 0.8008
highest side maximum / main peak = 0.0472
K for integral breadth = 1.00000
N=30, 70 deg: measured excess = 0.713 %
N=30, 70 deg: predicted excess = 0.696 %
-- AlN example, rough typical inputs --
planes N = 100
spacing d = 0.249 nm
thickness t = 24.9 nm
wavelength = 0.15406 nm
Bragg angle theta_B = 18.021 deg
cos theta_B = 0.95095
Scherrer width in 2theta = 0.005764 rad
Scherrer width in 2theta = 0.3302 deg
width measured on sum = 0.3303 deg
thickness recovered = 24.90 nm
thickness if K = 1 is used = 28.11 nm
-- neglected effects: change of width --
instrument FWHM input = 0.030 deg
instrument: +0.30 %
strain rms input = 0.10 %
strain spread: +2.62 %
thickness rms input = 1.5 nm
thickness spread: -0.69 %
these three together: +2.32 %
apparent thickness, three together = 24.33 nm
K-alpha-2 wavelength input = 0.15444 nm
K-alpha-2 left in beam: +3.76 %
substrate spacing input = 0.2165 nm
substrate, lowest: -1.15 %
substrate, highest: +1.29 %
smooth factors: -0.0106 %
in-plane lattice constant input = 0.311 nm
amplitude reflected per plane g = 3.351e-04
peak reflectivity = 0.1122 %
multiple scattering: +0.0426 %
refraction shift in 2theta = 0.00398 deg
attenuation length input = 0.09 mm
absorbed over longest path = 0.179 %
checks complete
```
